# Zero-Temperature Conductance of a Thick Rectangular Tunnel Barrier: a program that tests the result

```python
"""
Zero-temperature tunnel conductance per area of a thick rectangular barrier.

Result under test:
    G/A = (e^2/h) * kappa/(2 pi d) * (1 + 1/(2 kappa d)) * exp(-2 kappa d)
kappa : decay constant at zero transverse momentum, sqrt(2 m phi)/hbar
phi   : barrier height above the Fermi level;  m : barrier mass
d     : barrier thickness;  k : conserved transverse wavevector
WKB transmission: T = exp(-2 * integral of q dx), q^2 = kappa^2 + k^2.
Working units: nm, eV, siemens. 'Modes' means the integral of T over
d^2k/(2 pi)^2, in nm^-2; conductance per area is (2e^2/h) * modes.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import digamma

C = 2 * sc.m_e * sc.e / sc.hbar**2 * 1e-18      # 2 m_e/hbar^2, nm^-2 per eV
G_SPIN = 2 * sc.e**2 / sc.h                      # S, both spins

phi, mass, d = 2.0, 0.20, 2.5                    # eV, m_e, nm
fermi_energy = 5.0                               # eV, electrode, mass 1
k_fermi = np.sqrt(C * fermi_energy)
kappa = np.sqrt(C * mass * phi)


def closed_modes(decay, thick):
    y = 2 * decay * thick
    return decay / (4 * np.pi * thick) * (1 + 1 / y) * np.exp(-y)


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


K, WK = gauss(0.0, k_fermi, 400)


def profile_modes(profile, thick, nx=60):
    """Numerical WKB modes for barrier profile(x/thick) in eV."""
    u, wu = gauss(0.0, 1.0, nx)
    q2 = C * mass * profile(u)[:, None] + K[None, :]**2
    action = thick * (wu @ np.sqrt(np.maximum(q2, 0.0)))
    return np.sum(WK * K * np.exp(-2 * action)) / (2 * np.pi)


modes = closed_modes(kappa, d)
G = G_SPIN * modes                               # S/nm^2


# Flux of electrode states through the Fermi hemisphere
def hemisphere(kf):
    def f(theta):
        kt = kf * np.sin(theta)
        rel = np.exp(-2 * d * (np.sqrt(kappa**2 + kt**2) - kappa))
        return 2 * np.pi * np.sin(theta) * np.cos(theta) * rel
    val = quad(f, 0, np.pi / 2, epsabs=0, epsrel=1e-11, limit=200)[0]
    pref = 2 * sc.e**2 / (8 * np.pi**3 * sc.hbar)
    return pref * kf**2 * val * np.exp(-2 * kappa * d)


assert abs(hemisphere(k_fermi) / G - 1) < 1e-8

# Small Fermi disc: truncation matters
k_small = 1.0
cut = closed_modes(kappa, d) - closed_modes(np.hypot(kappa, k_small), d)
assert abs(hemisphere(k_small) / (G_SPIN * cut) - 1) < 1e-8
d_thick = 60.0
cut_thick = 1 - (closed_modes(kappa, d_thick)
                 / closed_modes(kappa, d_thick)
                 * closed_modes(np.hypot(kappa, 0.2), d_thick)
                 / closed_modes(kappa, d_thick))
assert abs(cut_thick / (1 - np.exp(-0.04 * d_thick / kappa)) - 1) < 0.01

# Sum over discrete transverse modes of a periodic square of side L
L = 30.0
n = np.arange(-60, 61)
kx, ky = np.meshgrid(2 * np.pi * n / L, 2 * np.pi * n / L)
mode_sum = np.sum(np.exp(-2 * d * np.sqrt(kappa**2 + kx**2 + ky**2))) / L**2
assert abs(mode_sum / modes - 1) < 1e-8


# Current through the tilted barrier, bias window symmetric about zero
def current(bias):
    energies, we = gauss(-bias / 2, bias / 2, 12)
    vals = [profile_modes(lambda u, e=e: phi - e + bias * (0.5 - u), d)
            for e in energies]
    return G_SPIN * np.dot(we, vals)             # A/nm^2


assert abs(current(1e-3) / (1e-3 * G) - 1) < 1e-5


# Scaled transverse integrals, free of underflow
def scaled(thick, power):
    scale = np.sqrt(kappa / thick)

    def f(s):
        k = s * scale
        gap = k**2 / (np.sqrt(kappa**2 + k**2) + kappa)
        return scale * k**(power + 1) * np.exp(-2 * thick * gap) / (2 * np.pi)
    return quad(f, 0, 25, epsabs=0, epsrel=1e-11, limit=200)[0]


power_law = np.log(scaled(220, 0) / scaled(200, 0)) / np.log(1.1)
assert abs(power_law + 1) < 2e-3
spread_thick = scaled(200, 2) / scaled(200, 0) / (kappa / 200)
assert abs(spread_thick - 1) < 5e-3
k_rms = np.sqrt(scaled(d, 2) / scaled(d, 0))

# Slope of ln G against thickness
h = 1e-3
slope = 2 * kappa - np.log(scaled(d + h, 0) / scaled(d - h, 0)) / (2 * h)
slope_formula = 2 * kappa + 1 / d + 1 / (d * (2 * kappa * d + 1))
assert abs(slope / slope_formula - 1) < 1e-6
phi_apparent = (slope / 2)**2 / (C * mass)

# Anisotropic barrier mass, transverse mass 1.5 times the normal one
q_aniso = np.sqrt(kappa**2 + K**2 / 1.5)
aniso = np.sum(WK * K * np.exp(-2 * d * q_aniso)) / (2 * np.pi) / modes
assert abs(aniso - 1.5) < 1e-6


# Abrupt interfaces: solve wave matching (psi and psi'/mass continuous)
def matched_modes(thick):
    v = np.sqrt(k_fermi**2 - K**2)
    q = np.sqrt(kappa**2 + K**2)
    s, E = q / mass, np.exp(-q * thick)
    M = np.zeros((K.size, 4, 4), complex)        # unknowns r, a, b, t
    M[:, 0, 0], M[:, 0, 1], M[:, 0, 2] = 1, -1, -E
    M[:, 1, 0], M[:, 1, 1], M[:, 1, 2] = -1j * v, s, -s * E
    M[:, 2, 1], M[:, 2, 2], M[:, 2, 3] = E, 1, -1
    M[:, 3, 1], M[:, 3, 2], M[:, 3, 3] = -s * E, s, -1j * v
    rhs = np.zeros((K.size, 4, 1), complex)
    rhs[:, 0, 0], rhs[:, 1, 0] = -1, -1j * v
    t = np.linalg.solve(M, rhs)[:, 3, 0]
    return np.sum(WK * K * np.abs(t)**2) / (2 * np.pi)


ratio_vs = k_fermi / (kappa / mass)
match_limit = 16 / (ratio_vs + 1 / ratio_vs)**2
match = {x: matched_modes(x) / closed_modes(kappa, x) for x in (d, 10., 20.)}
dev10, dev20 = match[10.] / match_limit - 1, match[20.] / match_limit - 1
assert abs(dev20) < 0.02 and 1.6 < dev10 / dev20 < 2.4

# Hartree-unit form, converted to SI
a0 = sc.physical_constants['Bohr radius'][0]
hartree = sc.physical_constants['Hartree energy in eV'][0]
kap_au, d_au = np.sqrt(2 * mass * phi / hartree), d * 1e-9 / a0
G_au = kap_au / (4 * np.pi**2 * d_au) * np.exp(-2 * kap_au * d_au)
G_au *= 1 + 1 / (2 * kap_au * d_au)
assert abs(G_au * sc.e**2 / sc.hbar / (a0 * 1e9)**2 / G - 1) < 1e-6

# Image-force lowering between two ideal metal plates
eps_opt = 4.0
unit = sc.e / (8 * np.pi * sc.epsilon_0) * 1e9 / (eps_opt * d)


def image(u):
    return -unit * (1 / (2 * u) - np.euler_gamma
                    - 0.5 * (digamma(1 + u) + digamma(1 - u)))


j = np.arange(1, 20001)
image_sum = -unit * (1 / 0.6 + np.sum(j / (j**2 - 0.09) - 1 / j))
assert abs(image(0.3) / image_sum - 1) < 1e-7
image_factor = profile_modes(lambda u: phi + image(u), d, 1500) / modes

# Two-band dispersion in the gap: check decay constant by diagonalization
gap_eV = 5.8
kappa_two = kappa * np.sqrt(1 - phi / gap_eV)
coupling = 1j * kappa_two * np.sqrt(gap_eV / (C * mass))
levels = np.linalg.eigvals(np.array([[0, coupling], [coupling, -gap_eV]]))
assert np.min(np.abs(levels + phi)) < 1e-9
two_band = closed_modes(kappa_two, d) / modes

# Roughness, temperature, bias, internal field, Fermi disc
sigma = 0.1
xh, wh = np.polynomial.hermite.hermgauss(20)
rough = np.sum(wh * closed_modes(kappa, d + np.sqrt(2) * sigma * xh))
rough /= np.sqrt(np.pi) * modes
kT = sc.k * 300 / sc.e
en, we = gauss(-0.9, 0.9, 400)
minus_df = 1 / (4 * kT * np.cosh(en / (2 * kT))**2)
thermal = np.sum(we * minus_df * closed_modes(
    np.sqrt(C * mass * (phi - en)), d)) / modes
V = 0.1
J_read = current(V)
bias_factor = J_read / (V * G)
field = 1.0                                      # MV/cm
drop = field * 1e8 * d * 1e-9                    # eV across the film
tilt = profile_modes(lambda u: phi + drop * (u - 0.5), d) / modes
disc_loss = closed_modes(np.hypot(kappa, k_fermi), d) / modes

# Two mean barrier heights, as polarization reversal can give in an
# asymmetric junction; in a symmetric one it only mirrors the barrier
k_on, k_off = np.sqrt(C * mass * 1.9), np.sqrt(C * mass * 2.1)
on_off = closed_modes(k_on, d) / closed_modes(k_off, d)
on_off_exp = np.exp(2 * d * (k_off - k_on))


def show(label, value, unit_name="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit_name}".rstrip())


show("barrier height", phi, "eV")
show("barrier mass", mass, "m_e")
show("thickness", d, "nm")
show("electrode Fermi energy", fermi_energy, "eV")
show("electrode Fermi wavevector", k_fermi, "nm^-1")
show("decay constant kappa", kappa, "nm^-1")
show("exponent 2 kappa d", 2 * kappa * d)
show("exp(-2 kappa d)", np.exp(-2 * kappa * d))
show("thick-limit mode density kappa/(4 pi d)", kappa/(4*np.pi*d), "nm^-2")
show("correction 1/(2 kappa d)", 1 / (2 * kappa * d))
show("e^2/h", sc.e**2 / sc.h, "S", ".5g")
show("G/A leading term", G / (1 + 1/(2*kappa*d)) * 1e6, "S/um^2")
show("G/A full WKB integral", G * 1e6, "S/um^2")
show("G/A full WKB integral", G * 1e14, "S/cm^2")
show("resistance-area product", 1e-6 / G, "ohm um^2")
show("hemisphere flux integral / formula", hemisphere(k_fermi)/G, "", ".9f")
show("discrete mode sum / formula", mode_sum / modes, "", ".9f")
show("1 mV current / (formula * V)", current(1e-3)/(1e-3*G), "", ".7f")
show("power of d in prefactor, 200-220 nm", power_law, "", ".4f")
show("thick estimate sqrt(kappa/d)", np.sqrt(kappa / d), "nm^-1")
show("rms transverse wavevector", k_rms, "nm^-1")
show("its angle in the electrode", np.degrees(np.arcsin(k_rms/k_fermi)), "deg")
show("WKB-only fraction kept if k_F = 1 nm^-1", cut / modes)
show("-d ln G/dd", slope, "nm^-1")
show("2 kappa", 2 * kappa, "nm^-1")
show("height inferred from slope = 2 kappa", phi_apparent, "eV")
show("one-band WKB on/off ratio, heights 1.9 and 2.1 eV", on_off)
show("on/off ratio, exponentials only", on_off_exp)
show("read bias", V, "V")
show("read field", V / (d * 1e-9) * 1e-8, "MV/cm")
show("current of 100 nm x 100 nm cell", J_read * 1e4 * 1e9, "nA")
print("Neglected effects, as factors on one-band WKB G unless labelled:")
show("abrupt interfaces, this thickness", match[d])
show("abrupt interfaces, thick limit", match_limit)
show("abrupt / WKB at 20 nm", match[20.])
show("image lowering at mid-barrier, eps 4", -image(0.5), "eV")
show("image force", image_factor)
show("two-band kappa, gap 5.8 eV", kappa_two, "nm^-1")
show("two-band dispersion", two_band)
show("roughness 0.1 nm rms", rough)
show("transverse mass 1.5 x normal mass", aniso)
show("temperature 300 K", thermal)
show("read bias 0.1 V", bias_factor)
show("internal field 1 MV/cm, same mean height", tilt, "", ".5f")
show("fraction lost to finite Fermi disc", disc_loss, "", ".2g")
show("Boltzmann factor exp(-phi/kT), 300 K", np.exp(-phi / kT), "", ".2g")
print("tests ok")
```

Output:

```
barrier height: 2 eV
barrier mass: 0.2 m_e
thickness: 2.5 nm
electrode Fermi energy: 5 eV
electrode Fermi wavevector: 11.46 nm^-1
decay constant kappa: 3.24 nm^-1
exponent 2 kappa d: 16.2
exp(-2 kappa d): 9.206e-08
thick-limit mode density kappa/(4 pi d): 0.1031 nm^-2
correction 1/(2 kappa d): 0.06173
e^2/h: 3.874e-05 S
G/A leading term: 7.356e-07 S/um^2
G/A full WKB integral: 7.81e-07 S/um^2
G/A full WKB integral: 78.1 S/cm^2
resistance-area product: 1.28e+06 ohm um^2
hemisphere flux integral / formula: 1.000000000
discrete mode sum / formula: 1.000000000
1 mV current / (formula * V): 1.0000007
power of d in prefactor, 200-220 nm: -1.0007
thick estimate sqrt(kappa/d): 1.138 nm^-1
rms transverse wavevector: 1.209 nm^-1
its angle in the electrode: 6.056 deg
WKB-only fraction kept if k_F = 1 nm^-1: 0.5089
-d ln G/dd: 6.904 nm^-1
2 kappa: 6.48 nm^-1
height inferred from slope = 2 kappa: 2.27 eV
one-band WKB on/off ratio, heights 1.9 and 2.1 eV: 2.145
on/off ratio, exponentials only: 2.249
read bias: 0.1 V
read field: 0.4 MV/cm
current of 100 nm x 100 nm cell: 0.7864 nA
Neglected effects, as factors on one-band WKB G unless labelled:
abrupt interfaces, this thickness: 3.38
abrupt interfaces, thick limit: 3.556
abrupt / WKB at 20 nm: 3.535
image lowering at mid-barrier, eps 4: 0.09981 eV
image force: 5.118
two-band kappa, gap 5.8 eV: 2.623 nm^-1
two-band dispersion: 17.99
roughness 0.1 nm rms: 1.271
transverse mass 1.5 x normal mass: 1.5
temperature 300 K: 1.017
read bias 0.1 V: 1.007
internal field 1 MV/cm, same mean height: 1.00223
fraction lost to finite Fermi disc: 5.4e-19
Boltzmann factor exp(-phi/kT), 300 K: 2.5e-34
tests ok
```
